# Counting Oscillator Levels with Sturm Ratios and Bisecting for the Fifth: test program

```python
# Result under test: for a symmetric tridiagonal matrix T (diagonal d, off-diagonal e)
# the number of negative ratios q_1 = d_1 - s, q_j = d_j - s - e_{j-1}^2/q_{j-1}
# equals the number of eigenvalues of T strictly below the shift s. For e < 0 it is
# also the number of sign changes of the solution started at the left wall.
# Application: finite-difference oscillator, H = p^2/2 + omega^2 x^2/2 (atomic units),
# whose fifth level (k = 4, counting from k = 0) is found by bisection.
import math
import numpy as np
from scipy.constants import physical_constants, angstrom

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] / angstrom
QUANTUM_EV = 1.0
HALF_WIDTH_ANG = 20.0
N_POINTS = 124
omega = QUANTUM_EV / HARTREE_EV


def oscillator(n, half_width_ang):
    """Interior grid (bohr), diagonal, off-diagonal (hartree), spacing (bohr)."""
    half_width = half_width_ang / BOHR_ANG
    h = 2 * half_width / (n + 1)
    x = -half_width + h * np.arange(1, n + 1)
    d = 1 / h**2 + 0.5 * omega**2 * x**2
    e = np.full(n - 1, -0.5 / h**2)
    return x, d, e, h


def ratios(d, e, shift):
    """Sturm ratios; an exact zero is replaced by a tiny positive number."""
    result = []
    q = 1.0
    for j in range(len(d)):
        q = float(d[j]) - shift
        if j > 0:
            q -= float(e[j - 1])**2 / result[-1]
        if q == 0.0:
            q = 1e-290
        result.append(q)
    return np.array(result)


def count_below(d, e, shift):
    return int(np.sum(ratios(d, e, shift) < 0))


def dense(d, e):
    return np.diag(d) + np.diag(e, 1) + np.diag(e, -1)


def shoot(d, t, shift):
    """Solve the rows from the left wall; returns u_1 ... u_{n+1}."""
    u = [0.0, 1.0]
    for dj in d:
        u.append((dj - shift) * u[-1] / t - u[-2])
    return np.array(u[1:])


def sign_changes(vector):
    """Sign changes, skipping entries at the level of rounding noise."""
    kept = vector[np.abs(vector) > 1e-10 * np.max(np.abs(vector))]
    return int(np.sum(kept[1:] * kept[:-1] < 0))


def node_positions(x, u):
    """Linear interpolation of the sign changes, in angstrom."""
    i = np.where(np.sign(u[1:]) * np.sign(u[:-1]) < 0)[0]
    return (x[i] - u[i] * (x[i + 1] - x[i]) / (u[i + 1] - u[i])) * BOHR_ANG


def text_list(values, digits=3):
    return ", ".join(f"{v:.{digits}f}" for v in values)


# General matrices: sum of squares, count, and nodes of every eigenvector.
rng = np.random.default_rng(7)
for trial in range(30):
    d = rng.normal(size=8)
    e = -rng.uniform(0.3, 1.5, size=7)
    matrix = dense(d, e)
    levels, vectors = np.linalg.eigh(matrix)
    shift = float(rng.normal())
    q = ratios(d, e, shift)
    v = rng.normal(size=8)
    squares = q[-1] * v[-1]**2 + np.sum(q[:-1] * (v[:-1] + e / q[:-1] * v[1:])**2)
    direct = v @ (matrix - shift * np.eye(8)) @ v
    assert abs(squares - direct) < 1e-9 * (1 + np.sum(np.abs(q)) * (v @ v))
    assert np.sum(q < 0) == np.sum(levels < shift)
    for k in range(8):
        assert sign_changes(vectors[:, k]) == k

# Exact zero ratios, with the shift off an eigenvalue (n = 4) and on one (n = 5).
# The eigenvalues of these matrices are symmetric about zero.
for n in (4, 5):
    levels = np.linalg.eigvalsh(dense(np.zeros(n), -np.ones(n - 1)))
    assert count_below(np.zeros(n), -np.ones(n - 1), 0.0) == np.sum(levels < -1e-12)

# Small case for hand calculation.
small_d, small_e, small_shift = np.full(3, 2.0), -np.ones(2), 1.5
small_q = ratios(small_d, small_e, small_shift)
small_levels = np.linalg.eigvalsh(dense(small_d, small_e))
assert np.sum(small_q < 0) == np.sum(small_levels < small_shift)

# The oscillator: count and shooting nodes against dense diagonalization.
x, d, e, h = oscillator(N_POINTS, HALF_WIDTH_ANG)
t = -e[0]
x_wall = np.append(x, HALF_WIDTH_ANG / BOHR_ANG)
levels, vectors = np.linalg.eigh(dense(d, e))
levels_ev = levels * HARTREE_EV
previous = np.zeros(N_POINTS, dtype=int)
for shift_ev in np.linspace(0.053, 180.017, 400):
    shift = float(shift_ev / HARTREE_EV)
    expected = np.sum(levels < shift)
    assert count_below(d, e, shift) == expected
    u = shoot(d, t, shift)
    changes_so_far = np.cumsum(np.sign(u[1:]) * np.sign(u[:-1]) < 0)
    assert changes_so_far[-1] == expected
    # Sign changes up to every grid point never decrease: nodes move left.
    assert np.all(changes_so_far >= previous)
    previous = changes_so_far

# Eigenvector nodes, without and with a grid point at the centre.
for n in (N_POINTS, N_POINTS + 1):
    _, d_n, e_n, _ = oscillator(n, HALF_WIDTH_ANG)
    _, vectors_n = np.linalg.eigh(dense(d_n, e_n))
    for k in range(10):
        assert sign_changes(vectors_n[:, k]) == k

# Nodes of the fifth eigenvector against the zeros of the Hermite polynomial H_4.
length_ang = BOHR_ANG / math.sqrt(omega)
fifth = vectors[:, 4].copy()
fifth[np.abs(fifth) < 1e-10 * np.max(np.abs(fifth))] = 0.0
matrix_nodes = node_positions(x, fifth)
continuum_nodes = np.polynomial.hermite.hermgauss(4)[0] * length_ang
assert len(matrix_nodes) == 4
assert np.max(np.abs(matrix_nodes - continuum_nodes)) < 0.05

# Bisection for the fifth level.
low, high = 0.0, 8.0
width_start = high - low
count_low = count_below(d, e, low / HARTREE_EV)
count_high = count_below(d, e, high / HARTREE_EV)
assert count_low <= 4 and count_high >= 5
history = []
while high - low > 1e-9:
    middle = 0.5 * (low + high)
    number = count_below(d, e, middle / HARTREE_EV)
    if number >= 5:
        high = middle
    else:
        low = middle
    history.append((middle, number, low, high))
fifth_ev = 0.5 * (low + high)
error_bound = 0.5 * (high - low)
assert abs(error_bound - width_start / 2**(len(history) + 1)) < 1e-14
assert abs(fifth_ev - levels_ev[4]) <= error_bound + 1e-11

# Discretization error: leading h^2 law for several levels, then the h^4 remainder.
def predicted_shift(k, spacing):
    return -spacing**2 * omega**2 * (2 * k * k + 2 * k + 1) / 32 * HARTREE_EV


for k in range(5):
    actual = levels_ev[k] - QUANTUM_EV * (k + 0.5)
    assert abs(actual / predicted_shift(k, h) - 1) < 0.02
_, d_half, e_half, h_half = oscillator(2 * N_POINTS + 1, HALF_WIDTH_ANG)
half_ev = np.linalg.eigvalsh(dense(d_half, e_half))[4] * HARTREE_EV
continuum_ev = 4.5 * QUANTUM_EV
rest = levels_ev[4] - continuum_ev - predicted_shift(4, h)
rest_half = half_ev - continuum_ev - predicted_shift(4, h_half)
assert abs(rest / rest_half - 16) < 1

# Wall effect: wider box with the same spacing.
_, d_wide, e_wide, h_wide = oscillator(149, 24.0)
assert abs(h_wide - h) < 1e-12
wide_ev = np.linalg.eigvalsh(dense(d_wide, e_wide))[4] * HARTREE_EV
assert abs(wide_ev - levels_ev[4]) < 1e-10

# Determinants of leading blocks overflow on a fine grid; the ratios do not.
_, d_fine, e_fine, h_fine = oscillator(1249, HALF_WIDTH_ANG)
fine_shift_ev = 4.6
fine_shift = fine_shift_ev / HARTREE_EV
older, newer, overflow_row = 0.0, 1.0, None
for row, dj in enumerate(d_fine, start=1):
    older, newer = newer, (float(dj) - fine_shift) * newer - float(e_fine[0])**2 * older
    if not math.isfinite(newer):
        overflow_row = row
        break
fine_q = ratios(d_fine, e_fine, fine_shift)
fine_levels = np.linalg.eigvalsh(dense(d_fine, e_fine))
assert overflow_row is not None and np.all(np.isfinite(fine_q))
assert np.sum(fine_q < 0) == np.sum(fine_levels < fine_shift)

print("Three-row matrix: diagonal 2, off-diagonal -1 (no unit)")
print(f"  shift {small_shift:.1f}, ratios: {text_list(small_q, 4)}")
print(f"  negative ratios {np.sum(small_q < 0)}, eigenvalues: {text_list(small_levels, 4)}")
print(f"Oscillator quantum: {QUANTUM_EV:.1f} eV")
print(f"Walls at plus and minus: {HALF_WIDTH_ANG:.1f} angstrom")
print(f"Interior points: {N_POINTS}, spacing: {h * BOHR_ANG:.4f} angstrom")
print(f"Oscillator length 1/sqrt(omega): {length_ang:.4f} angstrom")
print(f"Hopping t = 1/(2 h^2): {t * HARTREE_EV:.4f} eV")
print("Counts of eigenvalues below a shift:")
for s in (0.4, 1.0, 2.0, 3.0, 4.0, 4.48, 4.49, 5.0):
    print(f"  shift {s:.2f} eV: count {count_below(d, e, s / HARTREE_EV)}")
print("Nodes of the solution started at the left wall:")
for s in (4.40, 4.49, 4.60):
    found = node_positions(x_wall, shoot(d, t, s / HARTREE_EV))
    print(f"  shift {s:.2f} eV: {text_list(found)} angstrom")
print(f"Fifth eigenvector nodes: {text_list(matrix_nodes)} angstrom")
print(f"Continuum nodes: {text_list(continuum_nodes)} angstrom")
print(f"Bracket 0 to {width_start:.1f} eV: end counts {count_low} and {count_high}")
print("First bisection steps (midpoint, count, new bracket):")
for middle, number, a, b in history[:8]:
    print(f"  {middle:.5f} eV, {number}, {a:.5f} to {b:.5f} eV")
print(f"Number of halvings: {len(history)}")
print(f"Fifth matrix level by bisection: {fifth_ev:.8f} eV")
print(f"Same level: {fifth_ev / HARTREE_EV:.8f} hartree")
print(f"Midpoint error bound: {error_bound:.2e} eV")
print(f"Dense diagonalization: {levels_ev[4]:.8f} eV")
print(f"Continuum fifth level: {continuum_ev:.4f} eV")
print(f"Actual grid shift: {levels_ev[4] - continuum_ev:.6f} eV")
print(f"Leading h^2 estimate of shift: {predicted_shift(4, h):.6f} eV")
print(f"Fifth level at half spacing: {half_ev:.8f} eV")
print(f"Remainder ratio on halving h: {rest / rest_half:.2f}")
print(f"Wider-box change (walls at 24 angstrom): {abs(wide_ev - levels_ev[4]):.1e} eV")
print(f"Fine grid: {len(d_fine)} points, spacing {h_fine * BOHR_ANG:.4f} angstrom")
print(f"  determinant recursion in hartree units overflows at row {overflow_row}")
print(f"  ratio count at {fine_shift_ev:.1f} eV: {np.sum(fine_q < 0)}")
print("verified")
```

It prints:

```
Three-row matrix: diagonal 2, off-diagonal -1 (no unit)
  shift 1.5, ratios: 0.5000, -1.5000, 1.1667
  negative ratios 1, eigenvalues: 0.5858, 2.0000, 3.4142
Oscillator quantum: 1.0 eV
Walls at plus and minus: 20.0 angstrom
Interior points: 124, spacing: 0.3200 angstrom
Oscillator length 1/sqrt(omega): 2.7604 angstrom
Hopping t = 1/(2 h^2): 37.2069 eV
Counts of eigenvalues below a shift:
  shift 0.40 eV: count 0
  shift 1.00 eV: count 1
  shift 2.00 eV: count 2
  shift 3.00 eV: count 3
  shift 4.00 eV: count 4
  shift 4.48 eV: count 4
  shift 4.49 eV: count 5
  shift 5.00 eV: count 5
Nodes of the solution started at the left wall:
  shift 4.40 eV: -4.453, -1.334, 1.581, 4.743 angstrom
  shift 4.49 eV: -4.551, -1.453, 1.432, 4.526, 10.796 angstrom
  shift 4.60 eV: -4.671, -1.595, 1.255, 4.276, 8.779 angstrom
Fifth eigenvector nodes: -4.544, -1.444, 1.444, 4.544 angstrom
Continuum nodes: -4.557, -1.448, 1.448, 4.557 angstrom
Bracket 0 to 8.0 eV: end counts 0 and 8
First bisection steps (midpoint, count, new bracket):
  4.00000 eV, 4, 4.00000 to 8.00000 eV
  6.00000 eV, 6, 4.00000 to 6.00000 eV
  5.00000 eV, 5, 4.00000 to 5.00000 eV
  4.50000 eV, 5, 4.00000 to 4.50000 eV
  4.25000 eV, 4, 4.25000 to 4.50000 eV
  4.37500 eV, 4, 4.37500 to 4.50000 eV
  4.43750 eV, 4, 4.43750 to 4.50000 eV
  4.46875 eV, 4, 4.46875 to 4.50000 eV
Number of halvings: 33
Fifth matrix level by bisection: 4.48271474 eV
Same level: 0.16473673 hartree
Midpoint error bound: 4.66e-10 eV
Dense diagonalization: 4.48271474 eV
Continuum fifth level: 4.5000 eV
Actual grid shift: -0.017285 eV
Leading h^2 estimate of shift: -0.017218 eV
Fifth level at half spacing: 4.49569134 eV
Remainder ratio on halving h: 16.12
Wider-box change (walls at 24 angstrom): 1.2e-14 eV
Fine grid: 1249 points, spacing 0.0320 angstrom
  determinant recursion in hartree units overflows at row 142
  ratio count at 4.6 eV: 5
verified
```
